# Piecewise Linear Ensemble Energy and Its Slopes at Integer Electron Number, part 2

We seek the lowest energy $E(N)$ of an ensemble with mean electron number $N$, at fixed nuclei and weak coupling to an electron reservoir. $E(N)$ is the minimum of $\operatorname{Tr}(\Gamma H)$ over density operators $\Gamma$ on Fock space with mean number $N$. The Hamiltonian $H$ conserves the electron number $\hat n$, and $E_n$ is the lowest energy with $n=0,\ldots,n_{\max}$ electrons in a finite basis.

The increments are $s_n=E_{n+1}-E_n$; convexity means $s_{n-1}\le s_n$. For $M$ electrons, the removal energy is $I=-s_{M-1}$, the addition energy is $A=-s_M$, and the fundamental gap is $I-A$.

For convex energies and $0\le w\le1$, a first derivation used a supporting line through $(M,E_M)$ and $(M+1,E_{M+1})$, below all other integer energies, to prove

$$
E(M+w)=(1-w)E_M+wE_{M+1}. \tag{1}
$$

A mixture of the two ground states attains this energy. Without convexity, $E(N)$ is the lower convex hull of the points $(n,E_n)$, the largest convex function on or below them all.

A second derivation, independent of these results, has begun. With $\mu$ the reservoir's chemical potential and $\lambda_{\min}$ the lowest eigenvalue,

$$
K_\mu=H-\mu\hat n,\qquad
\Omega_0(\mu)=\lambda_{\min}(K_\mu)=\min_n(E_n-\mu n), \tag{10}
$$

$$
E(N)\ge G(N),\qquad
G(N)=\max_\mu[\Omega_0(\mu)+\mu N]. \tag{11}
$$

The maximum exists for $0<N<n_{\max}$. Thermal states will supply an upper bound.

The example is a cluster with one orbital on an oxygen site and one on each of two metal sites, giving 64 Fock states. In eV, the levels are $\epsilon_O=-14$ and $\epsilon_1=\epsilon_2=-4$, the oxygen–metal hopping is $t=1$, and the on-site repulsions are $U_O=4$ and $U_1=U_2=6$. The metal–oxygen and metal–metal repulsions are $V=1$ and $V'=0.5$. An attractive variant has $U_1=U_2=-2$ eV.

### A thermal state with the required electron number

Let $kT>0$ be the thermal energy and consider the Gibbs state

$$
\Gamma_T=\frac{e^{-K_\mu/kT}}{Z},\qquad
Z=\operatorname{Tr}e^{-K_\mu/kT}. \tag{12}
$$

Its common eigenstates $j$ have energies $e_j$, electron numbers $n_j$ and probabilities

$$
q_j=\frac{e^{-(e_j-\mu n_j)/kT}}{Z}.
$$

Write $\bar n=\sum_jn_jq_j$ for the mean number. Since $d\ln Z/d\mu=\bar n/kT$, differentiation of $\ln q_j$ gives

$$
\frac{dq_j}{d\mu}=\frac{q_j(n_j-\bar n)}{kT}.
$$

Multiplication by $n_j$ and summation yield

$$
\frac{d\bar n}{d\mu}=\frac{\sum_jn_j^2q_j-\bar n^2}{kT}>0 .
$$

The numerator is the variance of the electron number, and it is positive because every sector has nonzero probability at $T>0$. The mean rises continuously from $0$ at $\mu\to-\infty$ to $n_{\max}$ at $\mu\to+\infty$. Every $N$ strictly between these limits is therefore reached at one value of $\mu$, which is chosen from here on.

### An upper bound that closes as the temperature vanishes

Define the dimensionless entropy $S=-\operatorname{Tr}(\Gamma_T\ln\Gamma_T)$. Equation (12) gives $\ln\Gamma_T=-K_\mu/kT-\ln Z$. Multiplying by $-kT\,\Gamma_T$ and taking the trace gives

$$
kT\,S=\operatorname{Tr}(\Gamma_TK_\mu)+kT\ln Z. \tag{13}
$$

Two estimates are needed. First, $Z$ is a sum of positive terms that includes $e^{-\Omega_0/kT}$. Hence $kT\ln Z\ge-\Omega_0$. Second, let $D$ be the dimension of Fock space. The logarithm is concave, so

$$
S=\sum_{j=1}^Dq_j\ln\frac1{q_j}
\le\ln\left(\sum_{j=1}^Dq_j\frac1{q_j}\right)=\ln D .
$$

Solving equation (13) for the average of $K_\mu$ and using both estimates,

$$
\begin{aligned}
\operatorname{Tr}(\Gamma_TK_\mu)&=kT\,S-kT\ln Z\\
&\le\Omega_0(\mu)+kT\ln D .
\end{aligned}
$$

Adding $\mu N$ turns the left side into $\operatorname{Tr}(\Gamma_TH)$. The Gibbs state is one of the states allowed in the definition of $E(N)$, so

$$
E(N)\le\operatorname{Tr}(\Gamma_TH)
\le\Omega_0(\mu)+\mu N+kT\ln D
\le G(N)+kT\ln D .
$$

Combining this with equation (11) gives

$$
G(N)\le E(N)\le G(N)+kT\ln D. \tag{14}
$$

Neither $E(N)$ nor $G(N)$ depends on temperature. Since equation (14) holds for every $T>0$, letting $T\to0$ proves $E(N)=G(N)$. Convexity of the integer energies has not been used.

### Finding the slope from the maximum

Now assume convexity and take $N=M+w$ with $0<w<1$. To find which sector determines $\Omega_0(\mu)$, compare neighbouring terms in equation (10):

$$
[E_{n+1}-\mu(n+1)]-[E_n-\mu n]=s_n-\mu .
$$

For $\mu<s_M$, this difference is positive for all $n\ge M$, so no minimizing sector has $n>M$. Where a single sector $n$ is the minimizer, the derivative of $\Omega_0(\mu)+\mu N$ is $N-n$, which is at least $w>0$. For $\mu>s_M$, the difference is negative for all $n\le M$, so every minimizing sector has $n\ge M+1$. The derivative is then at most $w-1<0$. The function rises up to $\mu=s_M$ and falls beyond it.

At the maximum, sector $M$ is one of the minimizers, so

$$
\begin{aligned}
E(M+w)&=E_M-s_MM+s_M(M+w)\\
&=E_M+ws_M .
\end{aligned}
$$

This is the result of the first half. The maximizing chemical potential is the slope of the segment. At the integer $N=M$, the same comparison makes the function constant for $s_{M-1}\le\mu\le s_M$, that is, for $-I\le\mu\le-A$. The jump in slope is a range of chemical potentials over which the electron number does not change.

A small nonzero temperature selects a value within this freedom. Assume strict convexity near $M$, and let $g_n$ be the ground-state degeneracy in sector $n$. For fixed $0<w<1$ and $kT$ far below the relevant energy spacings, sectors $M$ and $M+1$ dominate. Their probability ratio is

$$
\frac w{1-w}=\frac{g_{M+1}}{g_M}e^{(\mu-s_M)/kT},
$$

and therefore

$$
\mu=s_M+kT\ln\left[\frac w{1-w}\frac{g_M}{g_{M+1}}\right].
$$

The correction vanishes with $T$. At $N=M$ the small probabilities of $M-1$ and $M+1$ electrons must instead be equal. Equating their Boltzmann factors gives

$$
\mu=-\frac{I+A}2+\frac{kT}2\ln\frac{g_{M-1}}{g_{M+1}},
$$

which tends to the middle of the gap. This limiting chemical potential is neither of the two one-sided slopes.

### The bounds in the cluster

For the repulsive cluster of the first half, $D=64$. At $kT=0.001$ eV, $kT\ln D=0.00416$ eV. The lower bound $G(N)$ is obtained from the lowest eigenvalue of $K_\mu$ in the whole Fock space, without sorting states by electron number. At $N=2.4$, this bound, the energy of the Gibbs state and the straight line all equal $-25.33482$ eV to the digits given. The maximizing chemical potential is $-1.97447$ eV, which is $-A$. The same three energies were tested on all six segments and are listed in the numerical output.

The Gibbs energy lies much closer to the line than $kT\ln D$ requires. Subtracting the line from the thermal average gives

$$
\operatorname{Tr}(\Gamma_TH)-E(N)
=\sum_jq_j\left[e_j-E_M-s_M(n_j-M)\right].
$$

The ground states of sectors $M$ and $M+1$ contribute nothing to this sum, although mixing them contributes to the entropy. The excess comes from states above the supporting line, and the agreement shows that their weighted contribution is negligible at this temperature.

### What the two derivations assume

Both derivations assume fixed nuclei, conservation of electron number and weak coupling to the reservoir. Both concern an average over electron numbers, and neither proves that the integer energies are convex.

They use convexity at different points. The first needs it to place the line through neighbouring energies below all the others; its extension to nonconvex energies requires the separate hull argument. The second first proves $E(N)=G(N)$ for any integer energies. In equation (11), each $\mu$ defines a line $\Omega_0(\mu)+\mu n$ that lies on or below every $E_n$, and $G(N)$ is the greatest height of such lines at $N$. This is the hull. Convexity enters when the hull is identified with the segments between neighbouring integers.

The technical conditions also differ. The first derivation needs no temperature and no finite partition function. Its inequalities survive in an infinite space if the sector energies are bounded below and the averages exist. The second, as given, needs finite $D$, because it uses $\ln D$ and a finite $Z$. An isolated atom in unlimited space has unbound states that make $Z$ diverge, so a finite basis must be introduced first. A confining volume alone can make $Z$ finite, but it leaves $D$ infinite, and the entropy would then need a different bound.

The first derivation supplies the minimizing state and its density directly. The second supplies the chemical potential and shows how the kink emerges from a smooth thermal relation.

### What linearity demands of an orbital method

Hartree–Fock and density-functional calculations can also be continued to fractional occupation. Let $f$ be the occupation of one frontier orbital, all others being full or empty. The energy is a functional of the one-electron density matrices

$$
\gamma_\sigma=\sum_if_{i\sigma}|\phi_{i\sigma}\rangle\langle\phi_{i\sigma}| .
$$

Let the effective Hamiltonian $h_\sigma$ be defined by $dE=\sum_\sigma\operatorname{Tr}(h_\sigma d\gamma_\sigma)$. At self-consistency, $h_\sigma\phi_{i\sigma}=\varepsilon_{i\sigma}\phi_{i\sigma}$. Changing $f$ alters the frontier occupation and all the orbitals, so, with $\varepsilon_f$ the frontier level,

$$
dE=\varepsilon_f\,df+\sum_{i\sigma}f_{i\sigma}\varepsilon_{i\sigma}
\,d\langle\phi_{i\sigma}|\phi_{i\sigma}\rangle .
$$

The orbitals stay normalized, so the last term vanishes and

$$
\frac{dE}{df}=\varepsilon_f. \tag{15}
$$

A method that reproduced the exact straight segment and obeyed equation (15) would have a constant frontier level on that segment, equal to minus the removal energy at its upper end. If the approximate energy is strictly convex in $f$, its slope at the upper end is greater than the chord slope, and its slope at the lower end is smaller. A highest occupied level then lies too high, and a lowest empty level too low, relative to the method's own total-energy differences. When both segments next to an integer are convex, the two errors add: the gap between these levels is smaller than the gap $I-A$ from the method's total energies by the sum of the two level shifts.

In Hartree–Fock, the part of the energy quadratic in $f$ at fixed orbitals is $\tfrac12f^2(J_{ff}-K_{ff})$, where $J_{ff}$ and $K_{ff}$ are the self-Coulomb and self-exchange integrals. They are equal, so the energy $E_\phi(f)$ at fixed orbitals $\phi$ is linear in $f$. For $0\le a\le1$,

$$
\begin{aligned}
E(af_1+(1-a)f_2)&=\min_\phi[aE_\phi(f_1)+(1-a)E_\phi(f_2)]\\
&\ge aE(f_1)+(1-a)E(f_2).
\end{aligned}
$$

The last step holds because separate minimizations cannot give a higher value than one shared set of orbitals. The minimized Hartree–Fock energy is therefore concave when one orbital is fractionally filled.

The magnesium atom shows both kinds of curvature. Here $f$ is the occupation of the spin-down $3s$ orbital, from Mg$^+$ at $f=0$ to Mg at $f=1$. The calculations use unrestricted Hartree–Fock and the local spin-density approximation (LDA) with Slater exchange and VWN correlation, both in the def2-TZVP basis. Energies are in eV. The third decimal serves comparisons within one method; neither method describes the real atom this closely.

| Quantity | Hartree–Fock | LDA |
|---|---:|---:|
| $E(0)-E(1)$ | 6.611 | 7.737 |
| $\varepsilon_f$ at $f=0$ | −6.422 | −10.603 |
| $\varepsilon_f$ at $f=0.5$ | −6.590 | −7.739 |
| $\varepsilon_f$ at $f=1$ | −6.884 | −4.773 |
| $E(0.5)-\tfrac12[E(0)+E(1)]$ | 0.056 | −0.746 |

Finite differences of the total energy at $f=0.5$ agree with the frontier levels there, as equation (15) requires. For neutral Mg, the LDA level gives a removal energy of 4.773 eV. This is 2.964 eV, or 38%, below the LDA total-energy difference. The Hartree–Fock level gives a value 0.273 eV, or 4%, above its own total-energy difference.

A quadratic model relates the level shift to the midpoint error. If $E(f)=E(0)+bf+\tfrac12cf^2$, the level changes by $c$ between the ends, and the midpoint lies at $c/8-c/4=-c/8$ relative to the chord. For LDA, $c=-4.773+10.603=5.830$ eV predicts $-0.729$ eV, close to the calculated $-0.746$ eV. For Hartree–Fock, $c=-0.46$ eV predicts $0.058$ eV, against $0.056$ eV. The convexity of the LDA energy is a finding for this atom; incomplete cancellation of the frontier electron's self-repulsion is a plausible cause that these numbers do not isolate.

Neither method is an exact reference. Hartree–Fock omits electron correlation, LDA approximates exchange and correlation, and both calculations use a finite basis and omit relativity. Small curvature alone would not make the total-energy difference accurate: a straight segment can still have the wrong slope. The atomic errors should not be transferred to an oxide crystal, where the frontier states may extend over many atoms.

## Values computed for the example and the checks

```
metal level -4.0 eV, oxygen level -14.0 eV
hopping 1.0 eV, U oxygen 4.0 eV, U metal 6.0 eV
V metal-oxygen 1.0 eV, V metal-metal 0.5 eV
repulsive cluster E_0 = 0.00000 eV
repulsive cluster E_1 = -14.19615 eV
repulsive cluster E_2 = -24.54503 eV
repulsive cluster E_3 = -26.51950 eV
repulsive cluster E_4 = -27.67903 eV
repulsive cluster E_5 = -23.17891 eV
repulsive cluster E_6 = -18.00000 eV
Gibbs state: kT = 0.001 eV, kT ln D = 0.00416 eV
N=0.4: line -5.67846, dual -5.67846, Gibbs -5.67846 eV
N=1.4: line -18.33571, dual -18.33571, Gibbs -18.33571 eV
N=2.4: line -25.33482, dual -25.33482, Gibbs -25.33482 eV
N=3.4: line -26.98331, dual -26.98331, Gibbs -26.98331 eV
N=4.4: line -25.87898, dual -25.87898, Gibbs -25.87898 eV
N=5.4: line -21.10735, dual -21.10735, Gibbs -21.10735 eV
reference n=2: I = 10.34888 eV, A = 1.97447 eV
fundamental gap I-A = 8.37441 eV
slope below 2 = -10.34888 eV, above 2 = -1.97447 eV
optimal mu at N=2.4 = -1.97447 eV
oxygen occupation: n=2 1.92943, n=3 1.93305 electrons
oxygen at N=2.4: mixture 1.93087, Gibbs 1.93087 electrons
attractive cluster: U metal = -2.0 eV
attractive E_2 -24.54842, E_3 -26.66394, E_4 -30.37353 eV
attractive ensemble at N=3: dual -27.46098, Gibbs -27.46098 eV
Mg atom: basis def2-TZVP, f=0 is Mg+, f=1 is Mg
HF: E(Mg+)-E(Mg) = 6.6110 eV
HF: frontier level f=0 -6.4225, f=0.5 -6.5903, f=1 -6.8843 eV
HF: dE/df at f=0.5 = -6.5904 eV
HF: midpoint minus chord = 0.0560 eV
LDA: E(Mg+)-E(Mg) = 7.7367 eV
LDA: frontier level f=0 -10.6028, f=0.5 -7.7393, f=1 -4.7725 eV
LDA: dE/df at f=0.5 = -7.7393 eV
LDA: midpoint minus chord = -0.7457 eV
```
